# Why the conductance peak of an interface-trap continuum lies at ωτ = 1.98

## One level at the Fermi energy

Take $N$ traps per unit area at the interface between an insulator and an n-type semiconductor, all with their level at the Fermi energy, so that on average half are filled. An empty trap captures an electron at the rate $cn$, where $n$ is the electron density at the semiconductor surface and $c$ the capture coefficient (cross section times thermal speed). Let $n_s$ be the steady value of $n$, and define

$$\tau=\frac{1}{c\,n_s}.$$

This is the capture time of an empty trap. In the steady state capture and emission balance at half filling, so the emission rate of a filled trap is also $1/\tau$. A small disturbance of the filling $F$ therefore decays at the sum of the two rates, $2/\tau$: the relaxation time is $\tau/2$.

Now modulate the surface density by $\delta n\,e^{j\omega t}$. The linear part of $dF/dt=cn(1-F)-F/\tau$ is

$$j\omega\,\delta F=\frac{1}{2\tau}\frac{\delta n}{n_s}-\frac{2}{\tau}\,\delta F
\quad\Rightarrow\quad
\delta F=\frac14\,\frac{\delta n/n_s}{1+j\omega\tau/2}.$$

The part of $\delta F$ that lags the drive by a quarter cycle dissipates energy. It is proportional to $(\omega\tau/2)/[1+(\omega\tau/2)^2]$, which is largest at $\omega\tau=2$. At low frequency the traps follow without lag; at high frequency they hardly respond.

A real interface has levels spread through the gap, each with its own relaxation time. If the trap density and the capture coefficient do not depend on energy, and the band bending is uniform, their sum peaks at $\omega\tau=1.98$, close to the value for the one level, but with a different height and a broader curve. Here $\omega$ is the angular frequency and $\tau$ the capture time defined above. Expressed in the relaxation time $\tau/2$ of a trap at the Fermi level, the same peak lies at 0.99.

## Response of a level at any energy

The algebra uses atomic units, with $e=1$, and $\theta=k_BT$. The assumptions are:

- The traps exchange electrons with the conduction band alone.
- The surface electrons are non-degenerate, and the signal is small compared with $\theta$.
- The band bending is the same over the whole area.
- The trap density $D$, per unit area and energy, and the coefficient $c$ do not depend on energy.

For a level at energy $E$ the steady filling is

$$f(E)=\frac{1}{1+e^{(E-E_F)/\theta}}.$$

A spin degeneracy of the trap states shifts the level by a constant multiple of $\theta$. That shift is absorbed in $E$, which is thus the energy at which the trap is half filled.

The filling obeys

$$\frac{dF}{dt}=c\,n(1-F)-e_nF .$$

In equilibrium each level balances separately, $cn_s(1-f)=e_nf$, so

$$e_n=\frac{1}{\tau}\,\frac{1-f}{f}.$$

The signal does not modulate $e_n$. The trap level and the band edge at the surface move together when the surface potential changes, and emission depends on the distance between them.

Let the surface potential change by $\delta\psi\,e^{j\omega t}$. A positive $\delta\psi$ lowers the electron energy at the surface, and for non-degenerate electrons $n=n_se^{\delta\psi/\theta}$. To first order $\delta n/n_s=\delta\psi/\theta$. The linear part of the rate equation is

$$j\omega\,\delta F=\frac{1-f}{\tau}\frac{\delta\psi}{\theta}-\left(\frac1\tau+e_n\right)\delta F .$$

The bracket simplifies:

$$\frac1\tau+\frac1\tau\frac{1-f}{f}=\frac{1}{f\tau}.$$

Multiplying by $f\tau$ and collecting $\delta F$ gives

$$\delta F=\frac{f(1-f)}{1+j\omega f\tau}\,\frac{\delta\psi}{\theta}.$$

The relaxation time is $f\tau$. Deep, nearly full levels relax in about $\tau$. Shallow, nearly empty levels relax much faster, because they emit quickly. At $f=1/2$ the opening case returns.

## Sum over the continuum

Electrons entering the traps from the semiconductor are a conventional current from the interface to the semiconductor. With $\delta\psi$ measured from the semiconductor interior, this current per area is $+j\omega\int D\,\delta F\,dE$. Both signs are then those of an ordinary admittance $Y$ between interface and semiconductor:

$$Y=\frac{j\omega D}{\theta}\int\frac{f(1-f)}{1+j\omega f\tau}\,dE .$$

The factor $f(1-f)$ falls off exponentially on both sides of the Fermi level. If both band edges are many $\theta$ away, the limits may be taken to $\pm\infty$. Differentiating the Fermi function gives

$$\frac{df}{dE}=-\frac{f(1-f)}{\theta}.$$

As $E$ runs from $-\infty$ to $\infty$, $f$ runs from 1 to 0. The minus sign reverses these limits, and with $x=\omega\tau$

$$Y=j\omega D\int_0^1\frac{df}{1+jxf}
=j\omega D\,\frac{\ln(1+jx)}{jx}
=\frac{D}{\tau}\ln(1+jx).$$

The argument $1+jxf$ stays in the right half-plane, so the logarithm is the principal one:

$$\ln(1+jx)=\tfrac12\ln(1+x^2)+j\arctan x .$$

Writing $Y=G+j\omega C$ and separating the parts,

$$\boxed{\frac{G}{\omega}=D\,\frac{\ln(1+x^2)}{2x}},\qquad C=D\,\frac{\arctan x}{x}.$$

In engineering units $D$ is replaced by the capacitance $e^2D$ on the right-hand sides.

As a test of the linearization and the integral together, the full rate equation was solved numerically for a periodic potential of amplitude $10^{-3}\theta$, at many trap energies. At $x=0.1$, 1, 2 and 10 the summed complex response $(C-jG/\omega)/D$ agreed with $\ln(1+jx)/(jx)$ to within $10^{-6}$.

**Limits.** For $x\ll1$, $G/\omega\to Dx/2$ and $C\to D$: all traps follow. For $x\gg1$, $G/\omega\to D\ln x/x$ and $C\to\pi D/(2x)$. The conductance $G$ itself has no peak; it grows as $\ln(1+x^2)$, because faster, shallower levels keep joining in. The quantity that peaks is $G/\omega$, which measures the loss per cycle: the mean power $G|\delta\psi|^2/2$ times the period $2\pi/\omega$ is $\pi(G/\omega)|\delta\psi|^2$.

## Position and height of the peak

Differentiate with respect to $x$:

$$\frac{d}{dx}\frac{\ln(1+x^2)}{2x}
=\frac{1}{2x^2}\left[\frac{2x^2}{1+x^2}-\ln(1+x^2)\right].$$

With $y=x^2$ the bracket is $h(y)=2y/(1+y)-\ln(1+y)$, and

$$h'(y)=\frac{2}{(1+y)^2}-\frac{1}{1+y}=\frac{1-y}{(1+y)^2}.$$

Thus $h$ starts at zero, rises until $y=1$, and then falls without bound. It has one positive root, where it changes from positive to negative. The curve therefore has a single stationary point, and it is a maximum.

To find the root, set $s=\ln(1+x^2)$. Then $x^2/(1+x^2)=1-e^{-s}$, and the condition becomes

$$s=2-2e^{-s}.$$

With $w=s-2$ this reads $w=-2e^{-2}e^{-w}$, or $we^w=-2e^{-2}$. One solution is $w=-2$, which means $s=0$ and $x=0$; it is not the maximum. The other is the principal branch $W_0$ of the Lambert function:

$$s=2+W_0(-2e^{-2})=1.5936,\qquad x_p=\sqrt{e^s-1}=1.9803 .$$

Without a Lambert routine, repeated evaluation of $s\to2-2e^{-s}$ from $s=1.6$ converges; near the root each pass multiplies the error by $2e^{-s}\approx0.41$.

The stationarity condition also gives the height. Replacing the logarithm by $2x_p^2/(1+x_p^2)$,

$$\frac{1}{D}\left(\frac G\omega\right)_{\max}=\frac{x_p}{1+x_p^2}=0.4024,
\qquad D=2.485\left(\frac G\omega\right)_{\max}.$$

A Debye curve $z/(1+z^2)$ has maximum $1/2$, which would suggest the factor 2 in place of 2.485. Used on a continuum, the factor 2 gives a $D$ that is 20% too low.

The width helps to tell the cases apart. A Debye curve is at half height when $z^2-4z+1=0$, so $z=2\pm\sqrt3$, and the ratio of the two frequencies is $(2+\sqrt3)^2=13.9$. For the continuum the ratio is 28.7.

## Which traps make the peak

Levels with filling below $f$ contribute

$$\int_0^f\frac{x f'\,df'}{1+x^2f'^2}=\frac{\ln(1+x^2f^2)}{2x}$$

to $G/(\omega D)$. Their share of the peak is $p=\ln(1+x_p^2f^2)/s$, which inverts to

$$f=\frac{\sqrt{e^{ps}-1}}{x_p},\qquad E-E_F=\theta\ln\frac{1-f}{f}.$$

For $p=0.05$ this gives $f=0.145$, and for $p=0.95$ it gives $f=0.951$. At 300 K, where $\theta=0.02585$ eV, the middle 90% of the peak comes from levels between 0.077 eV below and 0.046 eV above the Fermi level. It is over this window of 0.12 eV that $D$ and $c$ must be nearly constant. One peak measures $D$ near one energy; changing the gate bias moves the window through that part of the gap, on the majority side of midgap, whose peaks fall within the measured frequency range.

## From terminal data to $D$ and $\tau$

Once the series resistance of wafer and contacts has been removed, and if leakage is negligible, the measured admittance contains the oxide capacitance $C_{ox}$ in series with the parallel combination of the traps and the depletion capacitance $C_d$. Write the measured complex capacitance as $K_m=C_m-jg_m$, with $g_m=G_m/\omega$, and the one behind the oxide as $K_s$. The series rule $1/K_m=1/C_{ox}+1/K_s$ gives

$$K_s=\frac{C_{ox}K_m}{C_{ox}-K_m}
=\frac{C_{ox}(C_m-jg_m)(C_{ox}-C_m-jg_m)}{(C_{ox}-C_m)^2+g_m^2}.$$

The imaginary part of the product of brackets is $-g_mC_m-g_m(C_{ox}-C_m)=-g_mC_{ox}$. The depletion capacitance is real and drops out of the loss, so

$$\frac G\omega=\frac{C_{ox}^2\,g_m}{(C_{ox}-C_m)^2+g_m^2}.$$

Apply this at every frequency before looking for the maximum. Then $\tau=1.98/\omega_p$, and $D$ follows from the height.

There is a second route to $D$. For a single relaxation time $t$,

$$\int_0^\infty\frac{\omega t}{1+\omega^2t^2}\frac{d\omega}{\omega}=\frac\pi2,$$

whatever $t$ is. Each level enters with weight $f(1-f)/\theta$, and these weights integrate to one over energy. Hence

$$D=\frac2\pi\int_0^\infty\frac{G}{\omega}\,d\ln\omega .$$

This area is unchanged if the relaxation times are spread by some further cause, as long as $D$ is constant. Its price is a wide frequency range, with the series resistance carefully removed at the upper end, where its loss grows: stopping at $x=X\gg1$ loses $\int_X^\infty x^{-2}\ln x\,dx=(1+\ln X)/X$ out of $\pi/2$, which is 3.6% for $X=100$. Starting at $x=x_0\ll1$ loses about $x_0/2$ out of $\pi/2$, which is 3.2% for $x_0=0.1$. Both losses grow if uneven band bending spreads the relaxation times to both sides of $\tau$: for the 40 meV spread treated below they become 6.9% and 7.9%.

## Worked example: silicon and its oxide

The parameters are rough values for an n-type silicon capacitor in depletion at 300 K: donor density $10^{16}$ cm$^{-3}$, upward band bending 0.25 eV, capture cross section $10^{-15}$ cm$^2$, thermal speed $2\times10^7$ cm/s, $D=10^{11}$ cm$^{-2}$eV$^{-1}$, and 10 nm of oxide.

The surface density and capture time are

$$n_s=10^{16}\,e^{-0.25/0.02585}=6.3\times10^{11}\ \text{cm}^{-3},$$

$$\tau=\frac{1}{10^{-15}\times2\times10^{7}\times6.3\times10^{11}}\ \text{s}=79\ \mu\text{s}.$$

The peak lies at the ordinary frequency $1.98/(2\pi\times79\ \mu\text{s})=4.0$ kHz. The trap capacitance $e^2D$ is 16.02 nF/cm$^2$, so the peak height is $0.4024\times16.02=6.45$ nF/cm$^2$.

The oxide capacitance is 345 nF/cm$^2$, and the depletion approximation gives $C_d=58$ nF/cm$^2$. At the raw terminals the peak is 4.53 nF/cm$^2$ high, 30% below the true height, and lies at $x=2.08$. (The full Poisson–Boltzmann value $C_d=61$ nF/cm$^2$ gives 4.46 nF/cm$^2$ at $x=2.07$.) The shift follows from the series rule, which gives

$$g_m=\frac{C_{ox}^2\,(G/\omega)}{(C_{ox}+C_d+C)^2+(G/\omega)^2}.$$

Since $C$ falls with frequency, the factor multiplying $G/\omega$ is still rising at $x_p$. After removal of the oxide, the factor 2.485 returns $D=1.00\times10^{11}$ cm$^{-2}$eV$^{-1}$; the factor 2 would return $0.80\times10^{11}$.

## What moves the peak

Each row below changes one assumption and holds the rest of the example fixed, except for the hot case, where temperature also changes. The height is $G/(\omega D)$.

| Change | Peak $\omega\tau$ | Height |
|---|---:|---:|
| None | 1.98 | 0.402 |
| Traps 0 to 0.1 nm deep | 1.04 | 0.385 |
| Band bending spread 40 meV | 2.35 | 0.273 |
| $D$ rises e-fold per 0.2 eV | 2.28 | 0.393 |
| Holes included, 358 K | 2.23 | 0.413 |
| $c$ rises e-fold per 0.2 eV | 1.83 | 0.371 |
| Surface potential amplitude 10 mV | 2.02 | 0.397 |
| Holes included, 300 K | 1.99 | 0.403 |

**Depth.** A trap at depth $z$ in the oxide is reached by tunnelling, which multiplies its capture time by $e^{2\kappa z}$. With a barrier of 3.56 eV, measured from the Fermi level, and a rough oxide mass of half the electron mass, $\kappa=6.8$ nm$^{-1}$. A uniform spread over 0.1 nm therefore stretches the times by up to $e^{1.37}=3.9$. The table uses $\tau$ of the interface plane. In the capture time at mid-depth, longer by $e^{0.683}=1.98$, the peak lies at 2.05. The large shift is thus mostly a change in what the measured $\tau$ refers to, and $D$ from the height is only 4% low. Measured from the conduction band edge, where the captured electrons start, the barrier is 3.1 eV; the peak in the table would then lie at 1.08 instead of 1.04.

**Uneven band bending.** Charges scattered in the oxide make the bending vary from place to place. The model is a Gaussian spread, with independent patches in parallel, the same signal $\delta\psi$ in each, and $\tau$ taken at the mean bending. Because $n_s$ depends exponentially on the bending, the patches peak at different frequencies and the summed peak is lower. With 40 meV, the factor 2.485 gives a $D$ 32% too low, and $\tau=1.98/\omega_p$ is 16% too short. The area formula for $D$ is unaffected.

**Energy dependence.** Both rows describe a rise toward the conduction band, with $D$ and $c$ referred to their values at the Fermi level. A rising $D$ favours the shallow, fast levels and moves the peak up. A falling one shifts it the other way to first order in the slope.

**Holes.** Let $b=c_pp_s$ be the hole capture rate of a filled trap. Balance gives the hole emission rate $bf/(1-f)$. If the hole Fermi level stays flat, the hole density changes by the fraction $-\delta\psi/\theta$, and the drive on the filling becomes

$$\left[\frac{1-f}{\tau}+bf\right]\frac{\delta\psi}{\theta}
=f(1-f)\,r\,\frac{\delta\psi}{\theta},\qquad r=\frac{1}{f\tau}+\frac{b}{1-f}.$$

The decay rate is the sum of the four rates, which is also $r$. The response keeps its form, with $f\tau$ replaced by $1/r$. With equal capture coefficients, $b\tau=p_s/n_s$. This ratio is $3.5\times10^{-4}$ at 300 K, and holes hardly matter. At 358 K, a hot operating temperature, the same band bending gives $2.9\times10^{-2}$ if the gap is kept at 1.12 eV; with this fixed gap the peak is at 23 kHz, and using 1.98 makes $\tau$ 11% too short. The real gap narrows by roughly 0.015 eV; with the rough band densities used here ($3\times10^{19}$ cm$^{-3}$ in each band at 300 K) that raises the ratio by roughly 60% and moves the peak from $\omega\tau=2.23$ to about 2.35. These densities put the intrinsic density at 300 K about 20% above the measured value. With the measured intrinsic density of silicon at 358 K, about $5.7\times10^{11}$ cm$^{-3}$, the ratio is $3.6\times10^{-2}$ and the peak lies near 2.28. The row assumes that the supply of holes keeps up with the signal, which needs a nearby source of holes such as a p-type contact. In a plain capacitor the supply is too slow at this frequency, and the row does not apply.

**Smaller effects.** The surface density is $2\times10^{-8}$ of the effective density of band states, so degeneracy is negligible. The depletion charge gives an oxide field of 0.08 MV/cm, far below breakdown at roughly 10 MV/cm. The tunnelling factor through the full 10 nm is negligible, roughly $10^{-60}$ with an exponent that varies as the square root of the uncertain oxide mass.

## Use on real interfaces

For silicon and its thermal oxide, a well-annealed interface has roughly $10^{10}$ traps per cm$^2$ and eV, and electrical stress can raise this by one or two orders of magnitude; the example lies in between. Capture cross sections are uncertain by more than a factor of ten, which moves the peak frequency in proportion but leaves $\omega\tau=1.98$ alone as long as hole exchange is negligible. Charges scattered in the oxide also make the band bending uneven. For the rough spread of 40 meV used here, that moves the peak from 1.98 to 2.35 and lowers it by a third.

The values 1.98 and 2.485 are therefore suited to depletion bias, with the surface Fermi level several $k_BT$ on the majority side of midgap, negligible exchange with minority carriers, a signal well below $k_BT/e$, and a corrected curve whose half-height frequencies differ by a factor near 29. A ratio near 29 is needed but does not prove the case, because effects can cancel: a $c$ that falls by a factor $e$ per 0.2 eV together with a bending spread of 13 meV also gives 29, with the peak at 2.24. A ratio near 14 points to a single level under uniform bending, for which the factor 2 applies to the level's own response $Nf(1-f)/\theta$. Uneven bending widens a single level: the 40 meV spread gives 21 for a level at the mean Fermi energy and 31 for one $2k_BT$ below it, so the width alone cannot then tell a level from a continuum. A ratio between 14 and 29 can come from a continuum whose $D$ or $c$ falls toward the conduction band: a fall by a factor $e$ per 0.2 eV gives 25 for $D$ and 22 for $c$. Exchange with holes, where they are supplied fast enough, also narrows the curve: the hot case in the table gives 26. A clearly larger ratio points to an added spread of relaxation times, or to a $D$ or $c$ that rises toward the conduction band. The slopes in the table give ratios of 35 and 40, the 40 meV spread about 190. For an added spread the area gives the safer $D$, provided the frequency range covers the tails.

## Numbers as computed

```
Peak omega*tau (Lambert root): 1.980291
Peak omega*tau (numerical search): 1.980291
s = ln(1+x^2) at peak: 1.593624
Peak in Fermi-level relaxation time: 0.9901
Peak height G/(omega D): 0.402371
Inverse height: 2.4853
Half-height frequency ratio, continuum: 28.66
Half-height frequency ratio, one level: 13.93
Inputs (rough, Si/SiO2), T = 300 K
Donors: 1.0e+16 cm^-3; band bending: 0.25 eV
Trap density: 1.0e+11 cm^-2 eV^-1
Cross section: 1.0e-15 cm^2
Thermal speed: 2.0e+07 cm/s
Band states: 3.0e+19 cm^-3; gap: 1.12 eV
Oxide thickness: 10 nm
Relative permittivity Si, oxide: 11.7, 3.9
Results at 300 K
kT: 0.02585 eV
Surface electrons: 6.312e+11 cm^-3
Surface holes: 2.182e+08 cm^-3
Conduction edge minus Fermi level: 0.457 eV
tau: 79.21 us
Peak frequency omega/(2 pi): 3.979 kHz
90% window, top edge: +0.0458 eV
90% window, bottom edge: -0.0765 eV
Trap capacitance e^2 D: 16.022 nF/cm^2
Depletion capacitance: 57.62 nF/cm^2
Oxide capacitance: 345.31 nF/cm^2
Peak G/omega, oxide removed: 6.4467 nF/cm^2
Peak G/omega, raw terminals: 4.5337 nF/cm^2
Raw terminal peak omega*tau: 2.0751
D from continuum rule: 1.0000e+11 cm^-2 eV^-1
D from one-level rule: 8.0474e+10 cm^-2 eV^-1
Neglected effects: peak omega*tau, height G/(omega D)
Bending spread 40 meV: 2.3489, 0.2730
Trap depth 0 to 0.1 nm: 1.0375, 0.3849
D grows e-fold per 0.2 eV: 2.2826, 0.3927
c grows e-fold per 0.2 eV: 1.8324, 0.3707
Holes, 300 K: 1.9853, 0.4028
Holes, 358 K: 2.2300, 0.4130
Signal amplitude 10 mV: 2.0165, 0.3971
Other sizes
Hole/electron density, 300 K: 3.46e-04
Hole/electron density, 358 K: 2.86e-02
tau at 358 K: 15.14 us
Peak frequency at 358 K: 23.45 kHz
Degeneracy n_s/band states: 2.1e-08
Oxide mass: 0.5 m_e; band offset: 3.1 eV
Tunnel barrier: 3.557 eV; kappa: 6.832 nm^-1
log10 of tunnel factor through oxide: -59.3
Oxide field from depletion charge: 0.083 MV/cm
```
